# Off-diagonal electron-phonon couplings from finite displacements: verification in Python

```python
# Result under test (Hartree units). H(u): self-consistent Kohn-Sham Hamiltonian of an N-cell
# supercell displaced by u*Re[xi_kappa exp(iqR)], fixed plane-wave basis. With reference Bloch
# states |m>, displaced states |j>, S_mj=<m|j>, M=S eps S^+, the coupling g=<m,k+q|D_q|n,k> is
# F*(M(u)-M(-u))/(2u)+O(u^2), F=2 (2q!=G) or 1 (2q=G). It is compared with primitive-cell linear
# response dv=(1-K chi0)^-1 dv_ext, h=(D+D^+)/2. Also tested: step error, band window, SCF
# threshold, energy alignment, phases. Model: 1D chain, Coulomb 4pi/(A K^2), Slater exchange
# on n/A, 2 electrons per cell. q=2pi*sq/(N a); Bloch label s means k=2pi*s/(N a).
import numpy as np
from scipy.constants import physical_constants
rng = np.random.default_rng(1)
meV = 1e3*physical_constants['Hartree energy in eV'][0]
a, N, A, sig, ecut, nr = 5.0, 6, 20.0, 0.6, 32.0, 32
Z, well, tau = [1.0, 1.0], [1.5, 0.5], [0.0, 2.0]
L, NG, dx = N*a, N*nr, a/nr
x = np.arange(NG)*dx
jmax = int(np.sqrt(2*ecut)*L/(2*np.pi))
jb = np.arange(-jmax, jmax+1); Kb = 2*np.pi*jb/L
PW = np.exp(1j*np.outer(x, Kb))/np.sqrt(L)
fft, ifft, amax = np.fft.fft, np.fft.ifft, lambda z: np.max(np.abs(z))
def coul(K):
    out = np.zeros_like(K); nz = np.abs(K) > 1e-12
    out[nz] = 4*np.pi/(A*K[nz]**2); return out
vform = lambda i, K: -(Z[i]*coul(K)+well[i]*sig*np.sqrt(2*np.pi))*np.exp(-(K*sig)**2/2)
vx = lambda n: -(3*n/(np.pi*A))**(1/3)
hartree_matrix = lambda K: ifft(coul(K)[:, None]*fft(np.eye(len(K)), axis=0), axis=0)

# primitive cell: ground state on N k points, Bloch states B in gauge psi(0)>0
G = 2*np.pi*np.fft.fftfreq(nr, dx)
vext_p = (nr*ifft(sum(vform(i, G)*np.exp(-1j*G*tau[i]) for i in (0, 1))/a)).real
vh_p = np.zeros(nr)
for it in range(3000):
    Vk = fft(vext_p+vh_p)/nr; cols, e0, ls, lb = [], [], [], []
    for s in range(N):
        sel = np.where(jb % N == s)[0]; js = jb[sel]
        e, c = np.linalg.eigh(Vk[((js[:, None]-js[None, :])//N) % nr]+np.diag(Kb[sel]**2/2))
        c = c*np.exp(-1j*np.angle(c.sum(0)))
        emb = np.zeros((len(jb), len(sel)), complex); emb[sel] = c
        cols.append(emb); e0 += list(e); ls += [s]*len(e); lb += list(range(len(e)))
    B = np.hstack(cols); e0, ls, lb = np.array(e0), np.array(ls), np.array(lb)
    psi_p = PW[:nr] @ B
    n_p = 2*np.sum(np.abs(psi_p[:, lb == 0])**2, 1)
    res = ifft(coul(G)*fft(n_p)).real+vx(n_p)-vh_p
    if amax(res) < 1e-12: break
    vh_p = vh_p+0.3*res
assert amax(res) < 1e-12
occ = 2.0*(lb == 0)
low, win, out = np.where(lb < 2)[0], np.where(lb < 3)[0], np.where(lb >= 3)[0]
nw, inwin, LL = len(win), np.where(lb[win] < 2)[0], np.ix_(low, low)
idx = lambda s, b: int(np.where((ls == s) & (lb == b))[0][0])
pos = lambda s, b: int(np.where(low == idx(s, b))[0][0])

def linresp(sq, xi):
    q = 2*np.pi*sq/L; K = q+G
    dext = nr*ifft(sum(xi[i]*(-1j*K)*vform(i, K)*np.exp(-1j*K*tau[i]) for i in (0, 1))/a)
    chi = np.zeros((nr, nr), complex); pairs = []
    for s in range(N):
        ia, ib = np.where(ls == s)[0], np.where(ls == (s+sq) % N)[0]
        P = psi_p[:, ia].conj()[:, :, None]*psi_p[:, ib][:, None, :]*np.exp(-1j*q*x[:nr])[:, None, None]
        df = occ[ia][:, None]-occ[ib][None, :]
        wt = df/np.where(df != 0, e0[ia][:, None]-e0[ib][None, :], 1.0)
        chi += N*dx*np.einsum('xab,ab,yab->xy', P, wt, P.conj()); pairs.append((ia, ib, P))
    dv = np.linalg.solve(np.eye(nr)-(hartree_matrix(K)+np.diag(vx(n_p)/(3*n_p))) @ chi, dext)
    D, Dbare = np.zeros((2, len(jb), len(jb)), complex)
    for ia, ib, P in pairs:
        D[np.ix_(ib, ia)] = N*dx*np.einsum('xab,x->ba', P.conj(), dv)
        Dbare[np.ix_(ib, ia)] = N*dx*np.einsum('xab,x->ba', P.conj(), dext)
    return D, Dbare, dv

# supercell self-consistency
Kg = 2*np.pi*np.fft.fftfreq(NG, dx); dj = jb[:, None]-jb[None, :]
def scf(sq, xi, u, tol=1e-11, mix=None):
    cf = np.zeros(NG, complex)
    for l in range(N):
        for i in (0, 1):
            site = l*a+tau[i]+u*np.real(xi[i]*np.exp(2j*np.pi*sq*l/N))
            cf += vform(i, Kg)*np.exp(-1j*Kg*site)/L
    vext, vh = (NG*ifft(cf)).real, np.tile(vh_p, N)
    for it in range(1000):
        H = (fft(vext+vh)/NG)[dj % NG]+np.diag(Kb**2/2)
        e, C = np.linalg.eigh(H)
        n = 2*np.sum(np.abs(PW @ C[:, :N])**2, 1)
        R = ifft(coul(Kg)*fft(n)).real+vx(n)-vh
        if amax(R) < tol:
            C = C*np.exp(2j*np.pi*rng.random(len(e)))
            return dict(e=e, C=C, S=B.conj().T @ C, vbar=np.mean(vext+vh), it=it, n=n, H=H)
        vh = vh+(Jinv @ R if mix is None else mix*R)
    raise AssertionError('no SCF convergence')
ref = scf(0, (0, 0), 0.0, mix=0.25)
assert amax(ref['e']-np.sort(e0)) < 1e-9
ps = PW @ ref['C']
P = (ps[:, :N].conj()[:, :, None]*ps[:, None, N:]).reshape(NG, -1)
chi = 4*dx*((P/(ref['e'][:N, None]-ref['e'][None, N:]).ravel()) @ P.conj().T).real
Jinv = np.linalg.inv(np.eye(NG)-(hartree_matrix(Kg).real+np.diag(vx(ref['n'])/(3*ref['n']))) @ chi)
modes = {'q6': (1, (0.6, 0.8j)), 'q3': (2, (0.6, 0.8j)), 'q2': (3, (0.6, -0.8)),
         'q0': (0, (0.6, -0.8)), 'tr': (0, (1.0, 1.0))}
lr = {m: linresp(*modes[m]) for m in modes}; cache = {}
def run(m, u):
    if (m, u) not in cache: cache[m, u] = scf(*modes[m], u)
    return cache[m, u]
def estimate(r, kind, c=0.0):
    S, e = r['S'], r['e']+c
    if kind == 'full': return (S[low]*e) @ S[low].conj().T
    if kind == 'lowdin':
        l_, _, r_ = np.linalg.svd(S[win][:, :nw]); U = (l_ @ r_)[inwin]
        return (U*e[:nw]) @ U.conj().T
    Sw = S[low][:, :nw]; M = (Sw*e[:nw]) @ Sw.conj().T
    if kind == 'raw': return M
    return M-(0.5*(e0[low][:, None]+e0[low][None, :]))*(Sw @ Sw.conj().T)+np.diag(e0[low])
F = lambda m: 1 if 2*modes[m][0] % N == 0 else 2
blk = lambda m: ls[low][:, None] == (ls[low][None, :]+modes[m][0]) % N
gfd = lambda m, u, k='full', c=0.0: F(m)*(estimate(run(m, u), k, c)-estimate(run(m, -u), k, c))/(2*u)
err = lambda m, g: amax((g-lr[m][0][LL])[blk(m)])
print(f"a={a} A={A} sigma={sig} tau={tau} (bohr units); Z={Z}; wells={well} Ha")
print(f"Ecut={ecut} Ha, N={N}, plane waves {len(jb)}, grid {NG}, window {nw} states")
for b in range(4): print(f"band {b+1}: {e0[lb == b].min():.5f} to {e0[lb == b].max():.5f} Ha")
assert e0[lb == 1].min()-e0[lb == 0].max() > 0.05 and e0[out].min()-e0[win].max() > 0.01

# rigid translation: exact first and third derivatives
pm = B.conj().T @ (Kb[:, None]*B)
dev = amax((lr['tr'][0]+1j*(e0[None, :]-e0[:, None])*pm)[LL]); assert dev < 1e-6
H3 = (B.conj().T @ ((-1j*(Kb[:, None]-Kb[None, :]))**3*ref['H']) @ B)[LL]
coef = (gfd('tr', 0.02)-lr['tr'][0][LL])/0.02**2
assert amax(coef-H3/6) < 2e-3*amax(H3/6)
print(f"translation: LR vs commutator {dev:.1e} Ha/bohr; max step coefficient FD {amax(coef):.5f},"
      f" H3/6 {amax(H3/6):.5f} Ha/bohr^3")

# main example and step-size order
m_, n_ = pos(1, 1), pos(0, 0); g, gb = lr['q6'][0][LL], lr['q6'][1][LL]
print(f"q=1/6: {2*np.pi/L:.5f} 1/bohr; eps_n={e0[low][n_]:.5f}, eps_m={e0[low][m_]:.5f} Ha")
print(f"interband g bare {gb[m_, n_]:.6f}, screened {g[m_, n_]:.6f} Ha/bohr")
print(f"|g| interband bare {abs(gb[m_, n_]):.5f}, screened {abs(g[m_, n_]):.5f} Ha/bohr")
print(f"|g| intraband bare {abs(gb[pos(1, 0), n_]):.5f}, screened {abs(g[pos(1, 0), n_]):.5f} Ha/bohr")
print(f"M_mn(+0.01)={estimate(run('q6', .01), 'full')[m_, n_]:.7f}, M_mn(-0.01)={estimate(run('q6', -.01), 'full')[m_, n_]:.7f} Ha")
for u in (0.04, 0.02, 0.01):
    print(f"u={u} bohr: g={gfd('q6', u)[m_, n_]:.6f}; max err full/raw/sym/lowdin "
          + " ".join(f"{err('q6', gfd('q6', u, k)):.2e}" for k in ('full', 'raw', 'sym', 'lowdin')))
for m in ('q6', 'q3', 'q2', 'q0'):
    for k in ('full', 'raw', 'sym', 'lowdin'):
        g2, g1 = gfd(m, 0.02, k), gfd(m, 0.01, k); sc = amax(lr[m][0][LL])
        assert 3.7 < err(m, g2)/err(m, g1) < 4.3 and err(m, g1) < 3e-3*sc
        assert err(m, (4*g1-g2)/3) < 2e-5*sc
    g2, g1 = gfd(m, 0.02), gfd(m, 0.01)
    print(f"{m} F={F(m)}: max|g| {amax(lr[m][0][LL]):.5f}, err(0.01) {err(m, g1):.2e},"
          f" Richardson {err(m, (4*g1-g2)/3):.1e} Ha/bohr")
for m in ('q6', 'q2'):
    assert amax((estimate(run(m, .02), 'full')+estimate(run(m, -.02), 'full'))[blk(m)]) < 1e-9
for m in ('q3', 'q0'):
    fw = [err(m, F(m)*(estimate(run(m, u), 'full')-np.diag(e0[low]))/u) for u in (0.01, 0.005)]
    assert 1.8 < fw[0]/fw[1] < 2.2
    print(f"{m} forward err u=0.01, 0.005: {fw[0]:.3e} {fw[1]:.3e} Ha/bohr")
mass, omega = 20000.0, 0.002; ell = (2*mass*omega)**-0.5
print(f"M={mass} m_e, omega={omega} Ha: length {ell:.5f} bohr")
for nm, val in (('bare', gb), ('screened LR', g), ('FD u=0.01', gfd('q6', 0.01))):
    print(f"|g| {nm}: {ell*abs(val[m_, n_]):.6f} Ha = {ell*abs(val[m_, n_])*meV:.2f} meV")

# band window: second-order terms predicted from linear response
u = 0.005; h = 0.5*(lr['q3'][0]+lr['q3'][0].conj().T)
ho = h[np.ix_(low, out)]; hd = ho/(e0[out][None, :]-e0[low][:, None])
pred = {'raw': -(hd*e0[out]) @ hd.conj().T, 'sym': -0.5*(hd @ ho.conj().T+ho @ hd.conj().T)}
pred['lowdin'] = pred['sym']
for k in pred:
    num = sum(estimate(run('q3', v), k)-estimate(run('q3', v), 'full') for v in (u, -u))/(2*u*u)
    assert amax(num-pred[k]) < 3e-3*amax(pred[k])
    print(f"window u^2 term {k}: max FD {amax(num):.6f}, LR {amax(pred[k]):.6f} Ha/bohr^2")
sh = [amax((gfd('q6', v, 'raw', 10.0)-gfd('q6', v, 'raw'))[blk('q6')]) for v in (0.02, 0.01)]
assert 3.7 < sh[0]/sh[1] < 4.3
print(f"energy zero +10 Ha, raw window change u=0.02, 0.01: {sh[0]:.2e} {sh[1]:.2e} Ha/bohr")

# loosely converged SCF
eta = 1e-5; Bc = 2*np.abs(Jinv).sum(1).max()*eta; Cc = err('q6', gfd('q6', 0.01))/1e-4; loose = {}
for u in (0.1, 0.01, 1e-3, 1e-4, 1e-6):
    rp, rm = (scf(*modes['q6'], v, tol=eta, mix=0.25) for v in (u, -u))
    gl = (estimate(rp, 'full')-estimate(rm, 'full'))/u; loose[u] = err('q6', gl)
    if u > 1e-5: assert amax((gl-gfd('q6', u))[blk('q6')]) < Bc/u
    print(f"eta={eta} Ha, u={u}: iterations {rp['it']}, err {loose[u]:.2e}, bound on SCF part B/u {Bc/u:.2e} Ha/bohr")
assert rp['it'] == 0 and amax((gl-gb)[blk('q6')]) < 1e-5 and loose[1e-4] > 10*loose[0.01]
print(f"B={Bc:.3e} Ha, C={Cc:.4f} Ha/bohr^3, u*={(Bc/(2*Cc))**(1/3):.4f} bohr")

# alignment: mean potential and mean occupied eigenvalue
refs = {'mean V': lambda r: r['vbar'], 'mean occ': lambda r: r['e'][:N].mean()}
slope_lr = {'mean V': lr['q0'][2].mean().real, 'mean occ': np.diag(lr['q0'][0])[lb == 0].mean().real}
for nm, f in refs.items():
    odd = lambda m, v: 0.5*(f(run(m, v))-f(run(m, -v)))
    sl = (4*odd('q0', .01)/.01-odd('q0', .02)/.02)/3
    assert abs(sl-slope_lr[nm]) < 1e-6 and abs(sl) > 1e-5
    assert abs(odd('q6', .02)) < 1e-10 and abs(odd('q2', .02)) < 1e-10
    assert 7.5 < odd('q3', .02)/odd('q3', .01) < 8.5
    print(f"{nm}: q0 slope FD {sl:.6f}, LR {slope_lr[nm]:.6f} Ha/bohr; q3 odd part(0.02) {odd('q3', .02):.2e} Ha")
offd, chg = blk('q0') & ~np.eye(len(low), dtype=bool), []
for v in (0.02, 0.01):
    rp, rm = run('q0', v), run('q0', -v)
    d = (estimate(rp, 'raw', ref['vbar']-rp['vbar'])-estimate(rm, 'raw', ref['vbar']-rm['vbar']))/(2*v)-gfd('q0', v, 'raw')
    chg.append(amax(d[offd]))
assert 3.7 < chg[0]/chg[1] < 4.3 and amax(np.diag(d)+slope_lr['mean V']) < 1e-2*abs(slope_lr['mean V'])+1e-5
print(f"q0 realigned to mean V: diag shift {np.diag(d).real.mean():.6f}, offdiag {chg[0]:.1e} {chg[1]:.1e} Ha/bohr")

# single-state formula and phases of displaced states
def single(u, fix):
    val = []
    for v in (u, -u):
        r = run('q6', v); S = r['S']; n0 = idx(0, 0); j = np.argmax(np.abs(S[n0]))
        ph = np.exp(-1j*np.angle(S[n0, j])) if fix else 1.0
        val.append((r['e'][j]-e0[idx(1, 1)])*S[idx(1, 1), j]*ph)
    return abs((val[0]-val[1])/u-g[m_, n_])
assert 3.6 < single(.002, 1)/single(.001, 1) < 4.4 and single(.001, 1) < 3e-3*abs(g[m_, n_])
assert single(.001, 0) > 1e-2*abs(g[m_, n_])
print(f"single-state err u=0.01, 0.002, 0.001: {single(.01, 1):.2e} {single(.002, 1):.2e} {single(.001, 1):.2e} Ha/bohr")
print(f"unfixed phases u=0.001: {single(.001, 0):.2e}; projector u=0.01: {abs(gfd('q6', .01)-g)[m_, n_]:.2e} Ha/bohr")
u = 0.005; split = []
for v in (u, -u):
    r = run('q3', v); wt = np.abs(r['S'][idx(2, 0)])**2; j = np.argsort(wt)[-2:]
    split.append(abs(r['e'][j[0]]-r['e'][j[1]])/u); assert abs(wt.max()-0.5) < 0.02
gdeg = abs(lr['q3'][0][idx(4, 0), idx(2, 0)]); assert abs(np.mean(split)/gdeg-1) < 5e-3
print(f"degenerate pair: max|S|^2 {wt.max():.4f}, splitting/u {np.mean(split):.5f}, |g| LR {gdeg:.5f} Ha/bohr")

# gauge of the reference states: mixing, unfolding, loop product, phase fixing
nl = len(low); R, er = ref['C'][:, :nl].copy(), ref['e'][:nl]
for j in range(nl-1):
    if er[j+1]-er[j] < 1e-8:
        R[:, j:j+2] = R[:, j:j+2] @ np.linalg.qr(rng.normal(size=(2, 2))+1j*rng.normal(size=(2, 2)))[0]
rp, rm = run('q3', u), run('q3', -u)
dH = ((rp['C']*rp['e']) @ rp['C'].conj().T-(rm['C']*rm['e']) @ rm['C'].conj().T)/(2*u)
o = np.argsort(e0[low]); hl = h[LL]; tol = 1e-3*amax(hl)
naive = amax(np.abs(R.conj().T @ dH @ R)-np.abs(hl[np.ix_(o, o)])); assert naive > 0.05*amax(hl)
T = np.exp(1j*Kb*a); Tm = R.conj().T @ (T[:, None]*R)
R2 = R @ np.linalg.eigh(np.diag(er)+1e-3*(Tm-Tm.conj().T)/2j)[1]
s2 = np.rint(np.angle(np.einsum('ij,i,ij->j', R2.conj(), T, R2))*N/(2*np.pi)).astype(int) % N
R2 = R2[:, np.lexsort((np.einsum('ij,ik,kj->j', R2.conj(), ref['H'], R2).real, s2))]
R2 = R2*np.exp(2j*np.pi*rng.random(nl)); h2 = R2.conj().T @ dH @ R2
assert amax(np.abs(h2)-np.abs(hl)) < tol
loop = lambda M: 8*M[pos(0, 0), pos(4, 0)]*M[pos(4, 0), pos(2, 0)]*M[pos(2, 0), pos(0, 0)]
assert abs(loop(h2)-loop(hl)) < 5e-3*abs(loop(hl))
R3 = R2*np.exp(-1j*np.angle(np.einsum('ij,ij->j', B[:, low].conj(), R2)))
fixed = amax(R3.conj().T @ dH @ R3-hl); assert fixed < tol and amax(h2-hl) > 10*tol
print(f"h errors: mixed |h| {naive:.2e}, unfolded |h| {amax(np.abs(h2)-np.abs(hl)):.1e} Ha/bohr")
print(f"complex h error: unfixed {amax(h2-hl):.2e}, fixed {fixed:.1e} Ha/bohr")
print(f"loop product FD {loop(h2):.4e}, LR {loop(hl):.4e} (Ha/bohr)^3")
print("all good")
```

Running it gives:

```
a=5.0 A=20.0 sigma=0.6 tau=[0.0, 2.0] (bohr units); Z=[1.0, 1.0]; wells=[1.5, 0.5] Ha
Ecut=32.0 Ha, N=6, plane waves 77, grid 192, window 18 states
band 1: -1.01458 to -0.97103 Ha
band 2: -0.43849 to -0.14845 Ha
band 3: 0.14156 to 0.95184 Ha
band 4: 0.98519 to 2.32731 Ha
translation: LR vs commutator 7.6e-14 Ha/bohr; max step coefficient FD 0.17830, H3/6 0.17833 Ha/bohr^3
q=1/6: 0.20944 1/bohr; eps_n=-1.01458, eps_m=-0.25871 Ha
interband g bare 0.127494-0.208415j, screened 0.064108-0.129118j Ha/bohr
|g| interband bare 0.24432, screened 0.14416 Ha/bohr
|g| intraband bare 0.82618, screened 0.50894 Ha/bohr
M_mn(+0.01)=0.0003205-0.0006456j, M_mn(-0.01)=-0.0003205+0.0006456j Ha
u=0.04 bohr: g=0.064098-0.129073j; max err full/raw/sym/lowdin 9.82e-05 9.93e-05 9.89e-05 9.63e-05
u=0.02 bohr: g=0.064105-0.129107j; max err full/raw/sym/lowdin 2.46e-05 2.48e-05 2.47e-05 2.41e-05
u=0.01 bohr: g=0.064107-0.129115j; max err full/raw/sym/lowdin 6.14e-06 6.21e-06 6.18e-06 6.02e-06
q6 F=2: max|g| 0.51507, err(0.01) 6.14e-06, Richardson 6.5e-10 Ha/bohr
q3 F=2: max|g| 0.28800, err(0.01) 8.18e-06, Richardson 3.2e-10 Ha/bohr
q2 F=1: max|g| 0.35484, err(0.01) 9.81e-06, Richardson 3.2e-10 Ha/bohr
q0 F=1: max|g| 0.34284, err(0.01) 7.20e-06, Richardson 1.2e-09 Ha/bohr
q3 forward err u=0.01, 0.005: 1.306e-03 6.533e-04 Ha/bohr
q0 forward err u=0.01, 0.005: 2.316e-03 1.160e-03 Ha/bohr
M=20000.0 m_e, omega=0.002 Ha: length 0.11180 bohr
|g| bare: 0.027316 Ha = 743.30 meV
|g| screened LR: 0.016117 Ha = 438.57 meV
|g| FD u=0.01: 0.016117 Ha = 438.56 meV
window u^2 term raw: max FD 0.026011, LR 0.026011 Ha/bohr^2
window u^2 term sym: max FD 0.041830, LR 0.041830 Ha/bohr^2
window u^2 term lowdin: max FD 0.041830, LR 0.041830 Ha/bohr^2
energy zero +10 Ha, raw window change u=0.02, 0.01: 7.44e-05 1.86e-05 Ha/bohr
eta=1e-05 Ha, u=0.1: iterations 23, err 6.26e-04, bound on SCF part B/u 5.50e-04 Ha/bohr
eta=1e-05 Ha, u=0.01: iterations 15, err 6.94e-04, bound on SCF part B/u 5.50e-03 Ha/bohr
eta=1e-05 Ha, u=0.001: iterations 10, err 4.10e-03, bound on SCF part B/u 5.50e-02 Ha/bohr
eta=1e-05 Ha, u=0.0001: iterations 5, err 5.06e-02, bound on SCF part B/u 5.50e-01 Ha/bohr
eta=1e-05 Ha, u=1e-06: iterations 0, err 7.12e-01, bound on SCF part B/u 5.50e+01 Ha/bohr
B=5.496e-05 Ha, C=0.0614 Ha/bohr^3, u*=0.0765 bohr
mean V: q0 slope FD 0.011350, LR 0.011350 Ha/bohr; q3 odd part(0.02) -3.25e-09 Ha
mean occ: q0 slope FD -0.184899, LR -0.184899 Ha/bohr; q3 odd part(0.02) 2.08e-08 Ha
q0 realigned to mean V: diag shift -0.011351, offdiag 1.2e-07 3.0e-08 Ha/bohr
single-state err u=0.01, 0.002, 0.001: 3.51e-03 1.99e-04 5.05e-05 Ha/bohr
unfixed phases u=0.001: 2.05e-01; projector u=0.01: 2.88e-06 Ha/bohr
degenerate pair: max|S|^2 0.4998, splitting/u 0.26492, |g| LR 0.26499 Ha/bohr
h errors: mixed |h| 1.25e-01, unfolded |h| 1.0e-06 Ha/bohr
complex h error: unfixed 2.75e-01, fixed 1.0e-06 Ha/bohr
loop product FD 8.3054e-03+1.9771e-02j, LR 8.3054e-03+1.9771e-02j (Ha/bohr)^3
all good
```
